# Redhead analysis of a 450 K water desorption peak: a program that tests the result

```python
"""
Result under test: for first-order desorption in a linear temperature ramp,
the barrier follows from the peak temperature as
    E = k Tp W(nu Tp / beta)              (W = Lambert function)
    E ~ k Tp [ln(nu Tp / beta) - 3.64]    (Redhead's approximation)
Symbols: E barrier (eV), k Boltzmann constant (eV/K), Tp peak temperature (K),
nu prefactor (1/s), beta heating rate (K/s), theta relative coverage,
x = E/(k Tp). Readsorption in a porous film is modelled by a random walk
between layers, with rms flight length `flight` and film thickness `thick`.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn, lambertw

k = const.k / const.e
to_kj = const.e * const.N_A / 1000
Tp, beta, nu = 450.0, 1.0, 1e13
thick, flight = 200.0, 2.0          # nm
spread = 0.05                       # eV, standard deviation
T_error = 5.0                       # K


def barrier(T, prefactor, rate):
    return k * T * lambertw(prefactor * T / rate).real


def redhead(T, prefactor, rate):
    return k * T * (np.log(prefactor * T / rate) - 3.64)


def simulate(E, prefactor=nu, theta0=1.0, order=1):
    """Integrate the rate equation; return peak temperature and rate curve."""
    def slope(T, th):
        return -(prefactor / beta) * th**order * np.exp(-E / (k * T))
    sol = solve_ivp(slope, (300.0, 530.0), [theta0], method="DOP853",
                    rtol=1e-10, atol=1e-13, max_step=1.0, dense_output=True)
    assert sol.success

    def curve(T):
        return -beta * slope(T, sol.sol(T)[0])
    top = minimize_scalar(lambda T: -curve(T) / theta0, bounds=(400, 520),
                          method="bounded", options={"xatol": 1e-6})
    return top.x, curve


def width(T, r):
    above = T[r > 0.5 * r.max()]
    return above[-1] - above[0]


# Barrier from the peak, checked by integrating the rate equation
E = barrier(Tp, nu, beta)
E_red = redhead(Tp, nu, beta)
x = E / (k * Tp)
T_sim, curve = simulate(E)
T_low_cov, _ = simulate(E, theta0=0.25)
T_red, _ = simulate(E_red)
assert abs(T_sim - Tp) < 0.01
assert abs(T_low_cov - Tp) < 0.01
assert abs(E_red / E - 1) < 0.01
assert abs((E - E_red) - k * Tp * (3.64 - np.log(x))) < 1e-9

# Second-order kinetics: the peak must move with initial coverage
T2_full, _ = simulate(E, order=2)
T2_quarter, _ = simulate(E, theta0=0.25, order=2)
assert T2_quarter - T2_full > 5

# Sensitivities, checked by finite differences
dE_dT = k * x * (x + 2) / (x + 1)
fd_T = (barrier(Tp + 0.1, nu, beta) - barrier(Tp - 0.1, nu, beta)) / 0.2
assert abs(dE_dT / fd_T - 1) < 1e-5
dE_dlnnu = k * Tp * x / (x + 1)
h = 0.01
fd_nu = (barrier(Tp, nu * np.exp(h), beta)
         - barrier(Tp, nu * np.exp(-h), beta)) / (2 * h)
assert abs(dE_dlnnu / fd_nu - 1) < 1e-5
E_nu = {p: barrier(Tp, p, beta) for p in (1e12, 1e14, 1e15)}
T_alt, _ = simulate(E_nu[1e15], prefactor=1e15)
assert abs(T_alt - Tp) < 0.01

# Width: asymptotic peak shape against the integrated curve
def half(u):
    return u + 1 - np.exp(u) + np.log(2)


u_width = brentq(half, 0, 3) - brentq(half, -5, 0)
grid = np.arange(320.0, 529.0, 0.02)
fwhm_formula = u_width * k * Tp**2 / E
fwhm_sim = width(grid, curve(grid))
# neglected terms are of relative order 2/x, about six percent
assert abs(fwhm_formula / fwhm_sim - 1) < 0.08

# Gaussian spread of site energies, each class desorbing independently
wide = np.arange(300.0, 620.0, 0.02)
total = np.zeros_like(wide)
for z in np.linspace(-4, 4, 81):
    y = (E + z * spread) / (k * wide)
    action = nu / beta * wide * expn(2, y)
    total += np.exp(-z * z / 2) * nu * np.exp(-y - action)
fwhm_spread = width(wide, total)
T_spread = wide[np.argmax(total)]
E_spread = barrier(T_spread, nu, beta)
assert fwhm_spread > 1.2 * fwhm_sim

# Readsorption: master equation for layers, closed below and open above
layer = flight / np.sqrt(3)         # rms flight projected on the normal
M = int(round(thick / layer))
G = np.diag(np.ones(M)) - 0.5 * (np.eye(M, k=1) + np.eye(M, k=-1))
G[0, 0] = 0.5                       # closed bottom
modes, vec = np.linalg.eigh(G)
weight = 0.5 * vec[-1] * vec.sum(axis=0) / M
slow = np.pi**2 * flight**2 / (24 * thick**2)
assert abs(modes[0] / slow - 1) < 0.02


def film_peak(E_site, rate):
    def neg_log_flux(T):
        y = E_site / (k * T)
        action = nu / rate * T * expn(2, y)
        return y - np.log(np.sum(weight * np.exp(-modes * action)))
    return minimize_scalar(neg_log_flux, bounds=(350, 520), method="bounded",
                           options={"xatol": 1e-7}).x


E_site = brentq(lambda e: film_peak(e, beta) - Tp, 0.8, 1.0, xtol=1e-8)
E_slow = barrier(Tp, nu * slow, beta)
assert abs(E_site - E_slow) < 0.002
shift_readsorb = E_site - E
others = [abs(v - E) for v in E_nu.values()]
others += [dE_dT * T_error, abs(E_spread - E)]
assert abs(shift_readsorb) > max(others)

# Two heating rates recover the site barrier without a value for the
# effective prefactor, provided it does not depend on temperature
beta2 = 0.1
T_film2 = film_peak(E_site, beta2)
T_free2 = brentq(lambda T: barrier(T, nu, beta2) - E, 350, 500)
E_two = -k * (np.log(beta / Tp**2) - np.log(beta2 / T_film2**2)) \
    / (1 / Tp - 1 / T_film2)
assert abs(E_two - E_site) < 0.005


def free_rate(T):
    return nu * np.exp(-E / (k * T))


def film_rate(T):
    return nu * modes[0] * np.exp(-E_site / (k * T))


def err(ratio):
    return 100 * (redhead(Tp, ratio, 1.0) / barrier(Tp, ratio, 1.0) - 1)


print(f"peak temperature: {Tp:.0f} K")
print(f"heating rate: {beta:.1f} K/s")
print(f"prefactor: {nu:.1e} 1/s")
print(f"k Tp: {k*Tp:.6f} eV")
print(f"nu Tp/beta: {nu*Tp/beta:.3e} (no unit)")
print(f"ln(nu Tp/beta): {np.log(nu*Tp/beta):.4f} (no unit)")
print(f"Redhead bracket: {E_red/(k*Tp):.4f} (no unit)")
print(f"Redhead barrier: {E_red:.4f} eV = {E_red*to_kj:.1f} kJ/mol")
print(f"x = E/(k Tp), Lambert: {x:.4f}; ln x: {np.log(x):.4f} (no unit)")
print(f"Lambert barrier: {E:.4f} eV = {E*to_kj:.1f} kJ/mol")
print(f"Lambert minus Redhead: {1000*(E-E_red):.2f} meV")
print(f"Redhead error, nu/beta=1e13 per K: {err(1e13):.2f} %")
print(f"Redhead error, nu/beta=1e8 per K: {err(1e8):.2f} %")
print(f"simulated peak, Lambert barrier: {T_sim:.3f} K")
print(f"same, initial coverage 0.25: {T_low_cov:.3f} K")
print(f"simulated peak, Redhead barrier: {T_red:.2f} K")
print(f"second-order peak, coverage 1: {T2_full:.1f} K")
print(f"second-order peak, coverage 0.25: {T2_quarter:.1f} K")
print(f"dE/dTp: {1000*dE_dT:.3f} meV/K")
print(f"barrier change for {T_error:.0f} K error: {1000*dE_dT*T_error:.1f} meV")
print(f"dE per decade of prefactor: {1000*dE_dlnnu*np.log(10):.1f} meV")
for p, value in E_nu.items():
    print(f"barrier for prefactor {p:.0e} 1/s: {value:.4f} eV")
print(f"width constant: {u_width:.4f} (no unit)")
print(f"full width at half maximum, formula: {fwhm_formula:.1f} K")
print(f"full width at half maximum, simulated: {fwhm_sim:.1f} K")
print(f"assumed energy spread (std. dev.): {spread:.2f} eV")
print(f"width with energy spread: {fwhm_spread:.1f} K")
print(f"peak with energy spread: {T_spread:.1f} K")
print(f"barrier read from that peak: {E_spread:.4f} eV")
print(f"film thickness: {thick:.0f} nm; rms flight: {flight:.0f} nm")
print(f"number of layers in master equation: {M}")
print(f"slowest-mode factor, formula: {slow:.3e} (no unit)")
print(f"slowest-mode factor, matrix: {modes[0]:.3e} (no unit)")
print(f"effective prefactor, formula: {nu*slow:.3e} 1/s")
print(f"site barrier with readsorption, all modes: {E_site:.4f} eV")
print(f"site barrier with readsorption, formula: {E_slow:.4f} eV")
print(f"change due to readsorption: {shift_readsorb:.3f} eV")
print(f"second heating rate: {beta2:.1f} K/s")
print(f"peak at second rate, no readsorption: {T_free2:.1f} K")
print(f"peak at second rate, readsorption: {T_film2:.1f} K")
print(f"site barrier from two heating rates: {E_two:.4f} eV")
for T in (300.0, 373.0):
    print(f"rate at {T:.0f} K, no readsorption: {free_rate(T):.2e} 1/s")
    print(f"rate at {T:.0f} K, readsorption: {film_rate(T):.2e} 1/s")
print("tests ok")
```

It prints:

```
peak temperature: 450 K
heating rate: 1.0 K/s
prefactor: 1.0e+13 1/s
k Tp: 0.038778 eV
nu Tp/beta: 4.500e+15 (no unit)
ln(nu Tp/beta): 36.0429 (no unit)
Redhead bracket: 32.4029 (no unit)
Redhead barrier: 1.2565 eV = 121.2 kJ/mol
x = E/(k Tp), Lambert: 32.5598; ln x: 3.4831 (no unit)
Lambert barrier: 1.2626 eV = 121.8 kJ/mol
Lambert minus Redhead: 6.09 meV
Redhead error, nu/beta=1e13 per K: -0.48 %
Redhead error, nu/beta=1e8 per K: -2.67 %
simulated peak, Lambert barrier: 450.000 K
same, initial coverage 0.25: 450.000 K
simulated peak, Redhead barrier: 447.89 K
second-order peak, coverage 1: 449.3 K
second-order peak, coverage 0.25: 468.0 K
dE/dTp: 2.889 meV/K
barrier change for 5 K error: 14.4 meV
dE per decade of prefactor: 86.6 meV
barrier for prefactor 1e+12 1/s: 1.1761 eV
barrier for prefactor 1e+14 1/s: 1.3493 eV
barrier for prefactor 1e+15 1/s: 1.4362 eV
width constant: 2.4464 (no unit)
full width at half maximum, formula: 33.8 K
full width at half maximum, simulated: 32.4 K
assumed energy spread (std. dev.): 0.05 eV
width with energy spread: 53.2 K
peak with energy spread: 445.8 K
barrier read from that peak: 1.2504 eV
film thickness: 200 nm; rms flight: 2 nm
number of layers in master equation: 173
slowest-mode factor, formula: 4.112e-05 (no unit)
slowest-mode factor, matrix: 4.098e-05 (no unit)
effective prefactor, formula: 4.112e+08 1/s
site barrier with readsorption, all modes: 0.8848 eV
site barrier with readsorption, formula: 0.8848 eV
change due to readsorption: -0.378 eV
second heating rate: 0.1 K/s
peak at second rate, no readsorption: 421.8 K
peak at second rate, readsorption: 411.7 K
site barrier from two heating rates: 0.8849 eV
rate at 300 K, no readsorption: 6.15e-09 1/s
rate at 300 K, readsorption: 5.60e-07 1/s
rate at 373 K, no readsorption: 8.72e-05 1/s
rate at 373 K, readsorption: 4.54e-04 1/s
tests ok
```
